**Even residual after alternating the flow direction**

The program tests $\Delta=-(2\theta_c-1)\tanh(\kappa R/2)H$, where $\Delta$ is the alternated edge-minus-centre coverage, $\theta_c$ the centre coverage, $\kappa$ the depletion rate per length, $R$ the wafer radius and $H$ half the one-way inlet-to-outlet coverage difference. It integrates the site and gas balances in time at three exposures and asserts agreement with the closed-form coverage and residual to within $10^{-5}$, as well as the sign change at half coverage. It also asserts conservation of precursor, the local slope and curvature, the solution for a partly blocked surface, and the halving of central curvature by full rotation. With incomplete reset, it asserts that the odd part is present in the first pair of cycles and has vanished by the twentieth. A separate finite-volume calculation asserts that the departure from the closed form shrinks when axial dispersion is reduced to a quarter. For the nominal 50 nm alumina film, with the pressure taken as uniform along the channel, the output shows a one-way tilt of 1.348 nm and an alternated residual of −0.175 nm. Doubling the exposure reduces the residual to −0.0026 nm, while a 1% departure of each inlet dose from their mean leaves a tilt of −0.056 nm. These figures neglect the 3.4% pressure drop along the channel, which would bring the alternated residual to about −0.21 nm.

## Program and output

```python
# Result under test: alternating the flow direction cancels the odd part of a
# growth map and leaves the even part. For Langmuir uptake from plug flow,
#   edge - centre = -(2*centre_coverage - 1) * tanh(kappa*R/2) * half_tilt.
# x: position along flow from wafer centre; R: wafer radius; kappa: depletion
# rate per length; tau: dimensionless inlet exposure; coverage: filled fraction
# of sites; half_tilt: half of (inlet-edge minus outlet-edge coverage).
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, cumulative_trapezoid, quad

# Rough typical inputs, SI
torr = const.torr
temperature = 473.0
total_pressure = 1.0 * torr
precursor_pressure = 0.05 * torr
radius = 0.150
length = 2 * radius
gap = 0.010
speed = 5.0
sticking = 1.0e-3
walls = 2
square_time = 0.12
tail_time = 0.04
purge_time = 0.40
full_growth = 0.10e-9
cycles = 500
film_density = 3000.0
molar_alumina = 0.10196
molar_precursor = 0.07209
molar_carrier = 0.02801
collision_diameter = 0.50e-9
viscosity = 2.5e-5

# Derived quantities
thermal_energy = const.k * temperature
mass = molar_precursor / const.N_A
thermal_speed = np.sqrt(8 * thermal_energy / (np.pi * mass))
site_density = 2 * film_density * full_growth * const.N_A / molar_alumina
inlet_density = precursor_pressure / thermal_energy
wall_speed = sticking * thermal_speed / 4
kappa = walls * wall_speed / (speed * gap)
site_rate = wall_speed * inlet_density / site_density
effective_time = square_time + tail_time * (1 - np.exp(-purge_time / tail_time))
tau = site_rate * effective_time
a = kappa * radius


def coverage(x, exposure=tau, depletion=kappa):
    """Closed-form coverage after a dose on a fresh surface."""
    filled = np.expm1(exposure)
    return filled / (filled + np.exp(depletion * (x + radius)))


def alternated(x, exposure=tau, depletion=kappa):
    return 0.5 * (coverage(x, exposure, depletion)
                  + coverage(-x, exposure, depletion))


def residual(exposure=tau, depletion=kappa):
    return (alternated(radius, exposure, depletion)
            - alternated(0.0, exposure, depletion))


def inlet_shape(t):
    return 1.0 if t <= square_time else np.exp(-(t - square_time) / tail_time)


def simulate_dose(x, strength=1.0, initial=None):
    """Time integration of site uptake with gas depletion in retarded time."""
    state = np.zeros_like(x) if initial is None else initial.copy()

    def rate(t, filled):
        loss = walls * wall_speed * (1 - filled) / (speed * gap)
        gas = inlet_shape(t) * np.exp(-cumulative_trapezoid(loss, x, initial=0))
        return strength * site_rate * gas * (1 - filled)

    for start, stop in ((0, square_time),
                        (square_time, square_time + purge_time)):
        run = solve_ivp(rate, (start, stop), state, rtol=1e-9, atol=1e-11)
        assert run.success
        state = run.y[:, -1]
    return state


# Direct uptake simulation against the closed form, at three dose strengths
x = np.linspace(-radius, radius, 301)
middle = len(x) // 2
tau_half = np.log1p(np.exp(a))
simulated_residuals = []
for exposure in (0.5 * tau_half, tau_half, tau):
    theta = simulate_dose(x, exposure / tau)
    assert np.max(abs(theta - coverage(x, exposure))) < 1e-5
    direct = 0.5 * (theta[0] + theta[-1]) - theta[middle]
    half_tilt = 0.5 * (theta[0] - theta[-1])
    predicted = -(2 * theta[middle] - 1) * np.tanh(a / 2) * half_tilt
    assert abs(direct - predicted) < 1e-5
    # sites filled must equal precursor lost from the gas
    uptake = kappa * np.trapezoid(theta, x) if hasattr(np, "trapezoid") \
        else kappa * np.trapz(theta, x)
    assert abs(uptake - (exposure + np.log(1 - theta[-1]))) < 1e-4
    simulated_residuals.append(direct)
assert simulated_residuals[0] > 1e-3
assert abs(simulated_residuals[1]) < 1e-5
assert simulated_residuals[2] < -1e-3
utilisation = uptake / tau

# Local slope and curvature from finite differences
step = 1e-3
c0, cp, cm = coverage(0.0), coverage(step), coverage(-step)
slope = (cp - cm) / (2 * step)
curvature = (cp - 2 * c0 + cm) / step**2
assert abs(slope / (-kappa * c0 * (1 - c0)) - 1) < 1e-3
assert abs(curvature / (kappa**2 * c0 * (1 - c0) * (1 - 2 * c0)) - 1) < 1e-3


def dose_with_history(vacant, exposure=tau):
    """Flow enters at index 0; returns growth and remaining vacant fraction."""
    lost = kappa * cumulative_trapezoid(vacant, x, initial=0)
    local_exposure = np.log1p(np.expm1(exposure) * np.exp(-lost))
    left = vacant * np.exp(-local_exposure)
    return vacant - left, left


# Closed form for a partly blocked surface, against time integration
blocked = 0.3 + 0.2 * np.sin(15 * x)
growth, left = dose_with_history(1 - blocked)
assert np.max(abs(simulate_dose(x, initial=blocked) - (1 - left))) < 1e-5

# Incomplete reset: a fraction of filled sites stays blocked for the next cycle
unreset = 0.05
vacant = np.ones_like(x)
pair_odd = []
for pair in range(20):
    forward, left = dose_with_history(vacant)
    vacant = 1 - unreset * (1 - left)
    backward, left = dose_with_history(vacant[::-1])
    vacant = 1 - unreset * (1 - left[::-1])
    pair_mean = 0.5 * (forward + backward[::-1])
    pair_odd.append(np.max(abs(pair_mean - pair_mean[::-1])) / 2)
assert pair_odd[0] > 1e-5 and pair_odd[-1] < 1e-10
memory_residual = pair_mean[0] - pair_mean[middle]

# Full wafer rotation: halves the central curvature along x
angles = 2 * np.pi * np.arange(720) / 720


def rotated_change(r):
    return np.mean(coverage(r * np.cos(angles))) - coverage(0.0)


small = 0.02
rotation_ratio = rotated_change(small) / (alternated(small) - alternated(0.0))
assert abs(rotation_ratio - 0.5) < 0.01

# Axial dispersion, including shear (Taylor-Aris) spreading
gas_density = total_pressure / thermal_energy
reduced_mass = (molar_precursor * molar_carrier
                / (molar_precursor + molar_carrier) / const.N_A)
diffusivity = (3 / (8 * gas_density * collision_diameter**2)
               * np.sqrt(thermal_energy / (2 * np.pi * reduced_mass)))
dispersion = diffusivity * (1 + (speed * gap / diffusivity)**2 / 210)


def simulate_dispersed(spread, cells):
    """Finite volumes in the laboratory frame; gas and sites interleaved."""
    dx = length / cells
    state = np.zeros(2 * cells)

    def rate(t, y):
        gas, filled = y[0::2], y[1::2]
        flux = np.empty(cells + 1)
        flux[0] = speed * inlet_shape(t)
        flux[1:-1] = (speed * (gas[1:] + gas[:-1]) / 2
                      - spread * np.diff(gas) / dx)
        flux[-1] = speed * gas[-1]
        reaction = gas * (1 - filled)
        out = np.empty_like(y)
        out[0::2] = -np.diff(flux) / dx - walls * wall_speed / gap * reaction
        out[1::2] = site_rate * reaction
        return out

    end = square_time + purge_time + length / speed
    for start, stop in ((0, square_time), (square_time, end)):
        run = solve_ivp(rate, (start, stop), state, method="LSODA",
                        lband=2, uband=2, rtol=1e-7, atol=1e-9)
        assert run.success
        state = run.y[:, -1]
    return -radius + dx * (np.arange(cells) + 0.5), state[1::2]


xd, theta_d = simulate_dispersed(dispersion, 151)
deviation = np.max(abs(theta_d - coverage(xd)))
xs, theta_s = simulate_dispersed(dispersion / 4, 401)
deviation_small = np.max(abs(theta_s - coverage(xs)))
assert deviation_small < 0.4 * deviation
dispersed_residual = 0.5 * (theta_d[0] + theta_d[-1]) - theta_d[75]
plain_residual = alternated(xd[-1]) - alternated(0.0)
dispersion_shift = dispersed_residual / plain_residual - 1
assert abs(dispersion_shift) < 0.25

# Dose mismatch between the two inlets restores a tilt
mismatch = 0.01
one_way_tilt = coverage(-radius) - coverage(radius)
strong, weak = tau * (1 + mismatch), tau * (1 - mismatch)
mixed_inlet = 0.5 * (coverage(-radius, strong) + coverage(radius, weak))
mixed_outlet = 0.5 * (coverage(radius, strong) + coverage(-radius, weak))
mismatch_tilt = mixed_inlet - mixed_outlet
assert abs(mismatch_tilt / (-mismatch * tau * one_way_tilt) - 1) < 0.1

# Upper bound on parasitic growth: all precursor left after the purge deposits
in_channel = quad(lambda z: np.exp(-(purge_time - z / speed) / tail_time),
                  0, length)[0]
still_coming = speed * quad(lambda t: np.exp(-t / tail_time),
                            purge_time, purge_time + 30 * tail_time)[0]
leftover_length = speed * tail_time * np.exp(
    -(purge_time - length / speed) / tail_time)
assert abs((in_channel + still_coming) / leftover_length - 1) < 1e-6
leftover = inlet_density * gap * leftover_length / (walls * site_density * length)

# Other neglected effects
cross_gap = wall_speed * gap / (4.12 * diffusivity)
pressure_drop = 12 * viscosity * speed * length / gap**2 / total_pressure

nm = 1e9 * cycles * full_growth


def show(label, value, unit="", form=".4g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("Temperature", temperature, "K")
show("Total pressure", total_pressure / torr, "Torr")
show("Precursor inlet pressure", precursor_pressure / torr, "Torr")
show("Wafer radius", radius * 1e3, "mm")
show("Channel gap", gap * 1e3, "mm")
show("Gas speed", speed, "m/s")
show("Reaction probability on a bare site", sticking)
show("Coated walls", walls)
show("Full-dose time", square_time, "s")
show("Tail decay time", tail_time, "s")
show("Purge time", purge_time, "s")
show("Effective dose time", effective_time, "s")
show("Saturated growth per cycle", full_growth * 1e9, "nm")
show("Cycles", cycles)
show("Assumed film density", film_density, "kg/m^3")
show("Precursor mean thermal speed", thermal_speed, "m/s")
show("Site density", site_density * 1e-18, "nm^-2")
show("Inlet precursor density", inlet_density, "m^-3")
show("Site filling rate at inlet", site_rate, "1/s")
show("Depletion rate kappa", kappa, "1/m")
show("kappa times R", a)
show("Inlet exposure tau", tau)
show("Coverage at inlet edge", coverage(-radius), form=".5f")
show("Coverage at centre", coverage(0.0), form=".5f")
show("Coverage at outlet edge", coverage(radius), form=".5f")
show("Alternated coverage at either edge", alternated(radius), form=".5f")
show("Precursor fraction used", 100 * utilisation, "%")
show("One-way film, inlet edge", nm * coverage(-radius), "nm", ".3f")
show("Film at centre", nm * coverage(0.0), "nm", ".3f")
show("One-way film, outlet edge", nm * coverage(radius), "nm", ".3f")
show("One-way inlet minus outlet", nm * one_way_tilt, "nm", ".3f")
show("Alternated edge minus centre", nm * residual(), "nm", ".3f")
show("Same, relative to centre", 100 * residual() / coverage(0.0), "%", ".3f")
show("tanh(kappa R/2)", np.tanh(a / 2))
show("Residual over one-way half-tilt", residual() / (one_way_tilt / 2))
show("Exposure for half coverage at centre", tau_half)
show("Simulated residual coverage, half that exposure", simulated_residuals[0])
show("Simulated residual coverage, that exposure", simulated_residuals[1], "", ".1e")
show("Full rotation, edge minus centre", nm * rotated_change(radius), "nm", ".3f")
show("Rotated over alternated change at 20 mm", rotation_ratio)
show("Residual with doubled exposure", nm * residual(2 * tau), "nm", ".5f")
show("Residual with doubled gas speed, uniform pressure", nm * residual(tau, kappa / 2), "nm", ".4f")
show("Dose mismatch, each inlet from mean", 100 * mismatch, "%")
show("Inlet-outlet tilt left by mismatch", nm * mismatch_tilt, "nm", ".3f")
show("Filled sites not reset", 100 * unreset, "%")
show("Residual with incomplete reset", nm * memory_residual, "nm", ".3f")
show("Odd coverage part, first pair with memory", pair_odd[0], "", ".2e")
show("Odd coverage part, last pair with memory", pair_odd[-1], "", ".1e")
show("Precursor diffusivity estimate", diffusivity * 1e4, "cm^2/s")
show("Residual change from axial dispersion, outermost cell centres, channel ending at wafer edge", 100 * dispersion_shift, "%", ".2f")
show("Purge leftover, upper bound on mean film", nm * leftover, "nm", ".4f")
show("Cross-gap depletion on bare surface", 100 * cross_gap, "%", ".2f")
show("Pressure drop over total pressure", 100 * pressure_drop, "%", ".2f")
show("Precursor share of gas", 100 * precursor_pressure / total_pressure, "%")
print("no test failed")
```

Running it gives:

```
Temperature: 473 K
Total pressure: 1 Torr
Precursor inlet pressure: 0.05 Torr
Wafer radius: 150 mm
Channel gap: 10 mm
Gas speed: 5 m/s
Reaction probability on a bare site: 0.001
Coated walls: 2
Full-dose time: 0.12 s
Tail decay time: 0.04 s
Purge time: 0.4 s
Effective dose time: 0.16 s
Saturated growth per cycle: 0.1 nm
Cycles: 500
Assumed film density: 3000 kg/m^3
Precursor mean thermal speed: 372.7 m/s
Site density: 3.544 nm^-2
Inlet precursor density: 1.021e+21 m^-3
Site filling rate at inlet: 26.84 1/s
Depletion rate kappa: 3.727 1/m
kappa times R: 0.5591
Inlet exposure tau: 4.294
Coverage at inlet edge: 0.98635
Coverage at centre: 0.97637
Coverage at outlet edge: 0.95939
Alternated coverage at either edge: 0.97287
Precursor fraction used: 25.39 %
One-way film, inlet edge: 49.318 nm
Film at centre: 48.819 nm
One-way film, outlet edge: 47.970 nm
One-way inlet minus outlet: 1.348 nm
Alternated edge minus centre: -0.175 nm
Same, relative to centre: -0.358 %
tanh(kappa R/2): 0.2725
Residual over one-way half-tilt: -0.2596
Exposure for half coverage at centre: 1.011
Simulated residual coverage, half that exposure: 0.01358
Simulated residual coverage, that exposure: 8.5e-10
Full rotation, edge minus centre: -0.087 nm
Rotated over alternated change at 20 mm: 0.5
Residual with doubled exposure: -0.00261 nm
Residual with doubled gas speed, uniform pressure: -0.0334 nm
Dose mismatch, each inlet from mean: 1 %
Inlet-outlet tilt left by mismatch: -0.056 nm
Filled sites not reset: 5 %
Residual with incomplete reset: -0.139 nm
Odd coverage part, first pair with memory: 4.92e-04
Odd coverage part, last pair with memory: 0.0e+00
Precursor diffusivity estimate: 129.4 cm^2/s
Residual change from axial dispersion, outermost cell centres, channel ending at wafer edge: -2.90 %
Purge leftover, upper bound on mean film: 0.0098 nm
Cross-gap depletion on bare surface: 1.75 %
Pressure drop over total pressure: 3.38 %
Precursor share of gas: 5 %
no test failed
```
